Student: You say a conduction electron feels spin-orbit coupling. Its Bloch function is s-like and has no orbital moment. Where is the coupling supposed to come from?

Lecturer: From the valence states mixed into it. Let me fix the premises.

(a) The bands are Γ6 (conduction, orbital S), Γ8 and Γ7 (valence, orbitals X, Y, Z), each orbital with two spin states. Remote bands, the free-electron term ħ²k²/2m0 and the direct Pauli term of the applied potential are left out.
(b) The conduction edge is the zero of energy. Γ8 lies at −Eg and Γ7 at −Eg − Δ, with Eg > 0 and Δ > 0.
(c) V(r) is the potential energy of the electron. It is smooth on the scale of the unit cell, so it enters as the same function V(r) in every band and does not mix them.
(d) k = −i∇ acts on the envelopes. With real orbitals, (ħ/m0)⟨S|p_x|X⟩ = iP with P real, and likewise for y and z.
(e) We keep second order in P and first order in E − V, taken as small against Eg where the state lives.

The conduction envelope ψ has two components and the valence envelope φ has six. The coupled equations are

Vψ + Tφ = Eψ (1)
T†ψ + (V + Hv)φ = Eφ (2)

with T = iP(k_x, k_y, k_z), each entry times the 2×2 unit matrix in spin.

Student: And spin-orbit coupling sits in Hv?

Lecturer: Yes, as (Δ/3) L·σ, where L is the l = 1 angular momentum in units of ħ. Since L·σ = j(j+1) − l(l+1) − s(s+1), it equals 1 for j = 3/2 and −2 for j = 1/2. The two levels are then Δ apart, with Γ8 on top. The projectors on them are

Π8 = (2 + L·σ)/3, Π7 = (1 − L·σ)/3.

You can check them by inserting 1 and −2. In the basis X, Y, Z the matrix of L_l has elements −iε_ijl, so, with repeated indices summed,

(Π8)_ij = (2δ_ij − iε_ijl σ_l)/3
(Π7)_ij = (δ_ij + iε_ijl σ_l)/3. (3)

The spin parts are equal and opposite.

Student: Then they cancel, and nothing is left.

Lecturer: They would cancel if the two levels had the same energy. Solve (2) for φ:

φ = (E − V − Hv)⁻¹ T†ψ.

Define G = (−Hv)⁻¹ = Π8/Eg + Π7/(Eg + Δ). V(r) commutes with this constant matrix, so to first order in E − V

φ = [G − G²(E − V)] T†ψ.

Put this into (1) and collect the terms with E:

E(1 + N)ψ = (V + TGT† + TG²VT†)ψ, N = TG²T†. (4)

Student: I object. That is not a Schrödinger equation. There is an operator multiplying E.

Lecturer: Because ψ is not the whole wave function. The full norm is ⟨ψ|ψ⟩ + ⟨φ|φ⟩ = ⟨ψ|1 + N|ψ⟩ to this order. So define χ = (1 + N/2)ψ, which carries the full norm to second order in P. Insert ψ = (1 − N/2)χ in (4), multiply from the left by 1 − N/2, and keep second order in P:

Eχ = [V + TGT† + TG²VT† − (NV + VN)/2]χ. (5)

The bracket is Hermitian and free of E. It is the folded Hamiltonian.

Student: Could the normalisation term carry spin as well and spoil your coefficient?

Lecturer: Check it. For any constant matrix M, TMT† = P² Σ k_i M_ij k_j. From (3),

(G²)_ij = A δ_ij − iB ε_ijl σ_l
A = (1/3)[2/Eg² + 1/(Eg + Δ)²]
B = (1/3)[1/Eg² − 1/(Eg + Δ)²].

In N the two k operators stand side by side. They commute, so ε_ijl k_i k_j = 0, and N = AP²k² has no spin part. For the same reason TGT† is spin-independent:

TGT† = (P²/3)[2/Eg + 1/(Eg + Δ)] k² = ħ²k²/2m*,

which defines m*. That leaves TG²VT†, where V stands between the two k operators.

Student: And there the antisymmetric part survives?

Lecturer: Through the gradient. From k_i V = V k_i − i(∂_i V),

ε_ijl k_i V k_j = ε_ijl V k_i k_j − iε_ijl (∂_i V) k_j = −i(∇V × k)_l.

Multiply by −iBP²σ_l and sum over l. The factor (−i)(−i) is −1, so the spin part is −BP² σ·(∇V × k).

The spin-independent rest of the last two terms in (5) is AP²[k·Vk − (k²V + Vk²)/2] = (AP²/2)∇²V. Altogether

H = V + ħ²k²/2m* + (AP²/2)∇²V − λ σ·(∇V × k)
λ = (P²/3)[1/Eg² − 1/(Eg + Δ)²]. (6)

Student: The Pauli term of a free electron has a plus sign. Have you lost one?

Lecturer: No. With V again the potential energy, the free-electron term is +λ0 σ·(∇V × k), with λ0 = ħ²/(4m0²c²). In (6), Γ7 contributes with that same plus sign and Γ8 with a minus sign. Γ8 has the smaller energy denominator, so it wins, and λ > 0. The folded term is therefore opposite in sign to the vacuum term. For Δ = 0 the two contributions cancel, which is the cancellation you expected earlier.

Student: Why should it be larger than the vacuum term?

Lecturer: Write P² = ħ²E_P/2m0, which defines the Kane energy E_P. Then

λ/λ0 = (2/3) m0c² E_P [1/Eg² − 1/(Eg + Δ)²]. (7)

The rest energy m0c² stands in the numerator, and squares of band energies stand in the denominators.

Student: So in a gate well I put in the gate field and read off the spin splitting of the subband?

Lecturer: Not with this V. Let V depend on z alone, and take a bound state of H0 = ħ²k²/2m* + V. The mean of a commutator with H0 vanishes in its eigenstate, so

0 = ⟨[k_z, H0]⟩ = −i⟨∂V/∂z⟩.

The mean gradient, including the part from the confining wall, is zero. Hence the splitting of first order in λ vanishes when one smooth V acts on all bands. What a field gives you directly is the local strength of the operator.

Student: Then give me that local strength for a gate field in InₓGa₁₋ₓAs with x = 0.53.

Lecturer: I'll use a model semiconductor standing in for that alloy, with assumed parameters Eg = 0.75 eV, Δ = 0.35 eV and E_P = 25 eV. The results belong to this model. From (6),

λ = 30.2 Å².

The vacuum value is λ0 = 3.73 × 10⁻⁶ Å², so λ/λ0 = 8.10 × 10⁶.

Let the electric field be F = 100 kV/cm along +z. The electron has charge −e, so ∇V = eF ẑ. In this uniform field ∇²V = 0, and the spin term becomes

−λeF σ·(ẑ × k) = a(σ_x k_y − σ_y k_x), a = λeF = 3.02 meV nm.

Because σ_x and σ_y anticommute, the square of this operator is a²(k_x² + k_y²). Its eigenvalues are ±a k∥, where k∥ is the in-plane wave number. For an assumed k∥ = 0.1 nm⁻¹, the ratio Pk∥/Eg is 0.130, and the two eigenvalues of the local term lie 2a k∥ = 0.604 meV apart.